**Linear-parabolic oxide growth with constant evaporation**

The program tests the growth law $dx/dt=B/(A+2x)-v$, where $x$ is the oxide thickness, $v$ the evaporation velocity, $B$ the parabolic constant and $B/A$ the linear constant. A positive limiting thickness $B/(2v)-A/2$ exists only for $0<v<B/A$. A time-dependent diffusion calculation with two moving boundaries is asserted to agree with the closed time law within 1 % at small oxidant solubility. It is also asserted to reach the limit corrected for outward transport of dissolved oxidant, and to keep the same threshold behaviour just below and just above $B/A$ at large solubility. Direct integration of the rate equation confirms the limit, the relaxation time $B/(2v^2)$, the exponential decay at threshold and the finite removal time above it. A symbolic expansion recovers $x^2+Ax=Bt$ as $v\to0$. For rough values describing silicon in steam near 1000 °C, the output gives a limit of 7.4 µm and a relaxation time of 375 h. Among the neglected effects it sizes, the variation of evaporation along a plate is the largest, doubling the limit at the far end.

## Check in Python

```python
"""Oxide growth with evaporation: dx/dt = B/(A + 2x) - v.
Result under test: a positive limiting thickness xL = B/(2v) - A/2
exists only for 0 < v < B/A; at v = B/A the film decays exponentially
at late times, and for v > B/A it vanishes in a finite time.
x: oxide thickness, v: evaporation velocity, B: parabolic constant,
B/A: linear constant, D: oxidant diffusivity, k: reaction constant,
c: oxidant solubility divided by oxidant count per oxide volume.
B = 2 D c and A = 2 D / k.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as k_joule, e as e_charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def limit_thickness(A, B, v):
    return B / (2 * v) - A / 2


def time_law(x, x0, A, B, v):
    """Time to go from x0 to x; valid for either sign of xL."""
    xl = limit_thickness(A, B, v)
    return (B / (2 * v**2) * np.log((xl - x0) / (xl - x))
            - (x - x0) / v)


def limit_with_advection(A, B, v, c):
    """Limit when moving oxide carries dissolved oxidant outward."""
    D = B / (2 * c)
    k = 2 * D / A
    return D / v * np.log((1 + c) / (1 + v / k))


def integrate_rate(x0, t_end, A, B, v, stop=None):
    """Direct numerical integration of the rate equation."""
    events = None
    if stop is not None:
        def events(t, y):
            return y[0] - stop
        events.terminal = True
    return solve_ivp(lambda t, y: [B / (A + 2 * y[0]) - v],
                     (0, t_end), [x0], method="LSODA",
                     rtol=1e-10, atol=1e-12, events=events)


def moving_boundary(x0, t_end, v, c, stop=None, cells=30):
    """Time-dependent diffusion in the film, units A = B = 1.
    The outer face recedes at v, the inner face advances by reaction.
    Unknowns: scaled concentrations at inner nodes, and thickness."""
    D = 1 / (2 * c)
    k = 2 * D
    h = 1 / cells
    xi = np.linspace(0, 1, cells + 1)

    def rhs(t, y):
        x = y[-1]
        u = np.empty(cells + 1)
        u[0] = c
        u[1:-1] = y[:-1]
        # diffusive arrival = reaction + filling of the new oxide
        g = D / (2 * h * x)
        supply = g * (4 * u[-2] - u[-3])
        b = k + 3 * g
        u[-1] = 2 * supply / (b + np.sqrt(b * b + 4 * k * supply))
        dx = k * u[-1] - v
        second = (u[2:] - 2 * u[1:-1] + u[:-2]) / h**2
        first = (u[2:] - u[:-2]) / (2 * h)
        du = D / x**2 * second + (v + xi[1:-1] * dx) / x * first
        return np.append(du, dx)

    events = None
    if stop is not None:
        def events(t, y):
            return y[-1] - stop
        events.terminal = True
    start = c * (1 - xi[1:-1] * x0 / (x0 + 0.5))
    return solve_ivp(rhs, (0, t_end), np.append(start, x0),
                     method="BDF", rtol=1e-8, atol=1e-11,
                     events=events)


# --- Diffusion model against growth law, limit and threshold ---
run = moving_boundary(0.2, 5.0, 0.25, 0.002)
law_time = time_law(run.y[-1, -1], 0.2, 1, 1, 0.25)
assert run.success and abs(law_time / 5.0 - 1) < 0.01

for v_test, c_test, t_long in ((0.25, 0.002, 200.0),
                               (0.95, 0.002, 20.0),
                               (0.25, 0.2, 200.0),
                               (0.95, 0.2, 20.0)):
    run = moving_boundary(0.3, t_long, v_test, c_test)
    full = limit_with_advection(1, 1, v_test, c_test)
    assert run.success and abs(run.y[-1, -1] / full - 1) < 2e-4
    if c_test < 0.01:
        simple = limit_thickness(1, 1, v_test)
        assert abs(run.y[-1, -1] / simple - 1) < 2 * c_test

run = moving_boundary(0.3, 50.0, 1.05, 0.002, stop=0.01)
assert run.status == 1
assert abs(run.t[-1] / time_law(0.01, 0.3, 1, 1, 1.05) - 1) < 0.01
run = moving_boundary(0.3, 50.0, 1.05, 0.2, stop=0.001)
assert run.status == 1   # threshold unchanged at large solubility

# --- Rate equation on both sides of the threshold ---
for v_test in (0.2, 0.7, 0.97):
    t_long = 40 / (2 * v_test**2) + 10 / v_test
    for x0 in (0.0, 5.0):
        end = integrate_rate(x0, t_long, 1, 1, v_test).y[0, -1]
        assert abs(end - limit_thickness(1, 1, v_test)) < 1e-6
for v_test in (1.03, 2.0):
    run = integrate_rate(0.8, 100.0, 1, 1, v_test, stop=0.0)
    assert run.status == 1
    assert abs(run.t[-1] / time_law(0, 0.8, 1, 1, v_test) - 1) < 1e-6

# --- No evaporation: the usual linear-parabolic law returns ---
sA, sB, sv, sx = sp.symbols("A B v x", positive=True)
log_part = sp.series(-sp.log(1 - 2 * sv * sx / (sB - sv * sA)),
                     sv, 0, 3).removeO()
small_v = sp.expand(sB / (2 * sv**2) * log_part - sx / sv)
assert sp.simplify(small_v - (sx**2 + sA * sx) / sB) == 0

# --- Worked example: silicon in flowing steam, rough values ---
A, B, v = 200.0, 3.0e5, 20.0          # nm, nm^2/h, nm/h
T = 1273.0                            # K
solubility, oxide_density = 3e19, 2.2e22   # cm^-3
silicon_density = 5.0e22                   # cm^-3
c = solubility / (2 * oxide_density)  # two H2O per SiO2
v_crit = B / A
xL = limit_thickness(A, B, v)
tau = B / (2 * v**2)

run = integrate_rate(xL * 1.0001, tau, A, B, v)
left = (run.y[0, -1] - xL) / (xL * 0.0001)
assert abs(left - np.exp(-1)) < 1e-3

times = {f: time_law(f * xL, 0.0, A, B, v) for f in (0.5, 0.9, 0.99)}
for f, t in times.items():
    end = integrate_rate(0.0, t, A, B, v).y[0, -1]
    assert abs(end / (f * xL) - 1) < 1e-6

t_obs = 100.0
x_obs = brentq(lambda x: time_law(x, 0, A, B, v) - t_obs,
               1e-3, 0.9999 * xL)
assert abs(integrate_rate(0, t_obs, A, B, v).y[0, -1] - x_obs) < 1e-2
x_plain = A / 2 * (np.sqrt(1 + 4 * B * t_obs / A**2) - 1)
plain_run = integrate_rate(0, t_obs, A, B, 0.0).y[0, -1]
assert abs(plain_run - x_plain) < 1e-2

# Film of 500 nm under removal at and above the critical velocity
x_start, v_fast = 500.0, 2000.0
xL_fast = limit_thickness(A, B, v_fast)
t_strip = time_law(0.0, x_start, A, B, v_fast)
run = integrate_rate(x_start, 10.0, A, B, v_fast, stop=0.0)
assert run.status == 1 and abs(run.t[-1] / t_strip - 1) < 1e-6
tau_crit = A**2 / (2 * B)
t_5 = time_law(5.0, x_start, A, B, v_crit)
run = integrate_rate(x_start, t_5, A, B, v_crit)
assert abs(run.y[0, -1] / 5.0 - 1) < 1e-6
run = integrate_rate(0.01, tau_crit, A, B, v_crit)
assert abs(run.y[0, -1] / 0.01 - np.exp(-1)) < 1e-3

# --- Size of neglected effects for the same numbers ---
def local_v(s):
    """Laminar plate; s = distance from edge / length; mean is v."""
    return v / 2 / np.sqrt(s)


x_quarter = limit_thickness(A, B, local_v(0.25))
x_end = limit_thickness(A, B, local_v(1.0))
x_press = limit_thickness(A, 1.1 * B, 1.1**2 * v)
kB = k_joule / e_charge
E_B, E_lin, E_v, dT = 0.8, 2.0, 0.6, 10.0    # eV, eV, eV, K


def heated(E):
    return np.exp(E / kB * (1 / T - 1 / (T + dT)))


B_hot = B * heated(E_B)
A_hot = B_hot / (v_crit * heated(E_lin))
x_hot = limit_thickness(A_hot, B_hot, v * heated(E_v))
x_adv = limit_with_advection(A, B, v, c)
D = B / (2 * c)
t_diff = xL**2 / D
assert t_diff < 0.01 * tau
si_ratio = oxide_density / silicon_density
si_used = si_ratio * (0.99 * xL + v * times[0.99])


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("Silicon in steam, rough input values")
show("temperature", T, "K")
show("A", A, "nm")
show("B", B, "nm^2/h", ".2e")
show("evaporation velocity v", v, "nm/h")
show("critical velocity B/A", v_crit, "nm/h")
show("v/(B/A)", v / v_crit, "")
show("B/(2v)", B / (2 * v), "nm")
show("A/2", A / 2, "nm")
show("limiting thickness", xL, "nm")
show("limiting thickness", xL / 1000, "um")
show("relaxation time B/(2v^2)", tau, "h")
for f, t in times.items():
    show(f"time from bare to {100 * f:.0f} % of limit", t, "h")
show("observation time", t_obs, "h")
show("film then, with evaporation", x_obs, "nm", ".0f")
show("film then, without evaporation", x_plain, "nm", ".0f")
show("oxide evaporated by then", v * t_obs, "nm", ".0f")
print("Hypothetical faster removal")
show("starting film", x_start, "nm")
show("removal velocity above threshold", v_fast, "nm/h")
show("formula value of limit there", xL_fast, "nm")
show("time to bare surface", t_strip, "h")
show("time to bare surface", t_strip * 60, "min")
show("at v = B/A: time to reach 5 nm", t_5, "h")
show("at v = B/A: late decay time", tau_crit, "h")
print("Neglected effects")
show("plate: local v at 1/4 length", local_v(0.25), "nm/h")
show("plate: limit at 1/4 length", x_quarter, "nm")
show("plate: local v at far end", local_v(1.0), "nm/h")
show("plate: limit at far end", x_end, "nm")
show("steam +10 %: change of limit", 100 * (x_press / xL - 1), "%", ".1f")
show("activation energy of B (rough)", E_B, "eV")
show("activation energy of B/A (rough)", E_lin, "eV")
show("activation energy of v (rough)", E_v, "eV")
show("+10 K: change of limit", 100 * (x_hot / xL - 1), "%", ".1f")
show("water solubility (rough)", solubility, "cm^-3", ".1e")
show("SiO2 units per volume (rough)", oxide_density, "cm^-3", ".1e")
show("Si atoms per volume (rough)", silicon_density, "cm^-3", ".1e")
show("solubility ratio C*/N", c, "", ".2e")
show("advection: change of limit", 100 * (x_adv / xL - 1), "%", ".3f")
show("diffusivity D = B N/(2 C*)", D, "nm^2/h", ".2e")
show("diffusion time xL^2/D", t_diff, "h", ".2f")
show("Si thickness per oxide thickness", si_ratio, "", ".2f")
show("Si recession rate at limit", si_ratio * v, "nm/h", ".1f")
show("Si used up to 99 % of limit", si_used / 1000, "um", ".1f")
print("ALL CHECKS PASSED")
```

Output:

```
Silicon in steam, rough input values
temperature: 1273 K
A: 200 nm
B: 3.00e+05 nm^2/h
evaporation velocity v: 20 nm/h
critical velocity B/A: 1500 nm/h
v/(B/A): 0.01333
B/(2v): 7500 nm
A/2: 100 nm
limiting thickness: 7400 nm
limiting thickness: 7.4 um
relaxation time B/(2v^2): 375 h
time from bare to 50 % of limit: 74.93 h
time from bare to 90 % of limit: 530.5 h
time from bare to 99 % of limit: 1361 h
observation time: 100 h
film then, with evaporation: 4134 nm
film then, without evaporation: 5378 nm
oxide evaporated by then: 2000 nm
Hypothetical faster removal
starting film: 500 nm
removal velocity above threshold: 2000 nm/h
formula value of limit there: -25 nm
time to bare surface: 0.3642 h
time to bare surface: 21.85 min
at v = B/A: time to reach 5 nm: 0.637 h
at v = B/A: late decay time: 0.06667 h
Neglected effects
plate: local v at 1/4 length: 20 nm/h
plate: limit at 1/4 length: 7400 nm
plate: local v at far end: 10 nm/h
plate: limit at far end: 1.49e+04 nm
steam +10 %: change of limit: -9.2 %
activation energy of B (rough): 0.8 eV
activation energy of B/A (rough): 2 eV
activation energy of v (rough): 0.6 eV
+10 K: change of limit: 1.6 %
water solubility (rough): 3.0e+19 cm^-3
SiO2 units per volume (rough): 2.2e+22 cm^-3
Si atoms per volume (rough): 5.0e+22 cm^-3
solubility ratio C*/N: 6.82e-04
advection: change of limit: -0.035 %
diffusivity D = B N/(2 C*): 2.20e+08 nm^2/h
diffusion time xL^2/D: 0.25 h
Si thickness per oxide thickness: 0.44
Si recession rate at limit: 8.8 nm/h
Si used up to 99 % of limit: 15.2 um
ALL CHECKS PASSED
```
